# Crossing of the Gamma and L subbands in a GaAs film: a numerical check

```python
"""
Result under test: in a hard-wall (001) GaAs film with parabolic valleys the
lowest Gamma and L subband edges cross once, at the thickness
    d_c = pi*hbar*sqrt((1/m_G - 1/m_zL) / (2*Delta)),
    1/m_zL = 1/(3 m_l) + 2/(3 m_t).
m_G: Gamma mass; m_l, m_t: longitudinal and transverse L masses;
Delta: bulk L-Gamma offset; m_zL: L confinement mass for a (001) film.
Also tested: in-plane L masses, other film orientations, the X valley, and
the largest Gamma nonparabolicity alpha for which a crossing survives in the
film of the main result, with the L valleys kept parabolic.
Internal units: eV, nm, free-electron mass.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eig_banded
from scipy.optimize import brentq

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
BOX = KIN * np.pi**2                                    # eV nm^2
m_G, m_l, m_t, delta = 0.067, 1.9, 0.075, 0.29
x_l, x_t, delta_x = 1.3, 0.23, 0.48
alpha = 0.61                                            # 1/eV


def unit(v):
    v = np.array(v, dtype=float)
    return v / np.linalg.norm(v)


# A valley is (axis, longitudinal mass, transverse mass, bulk offset).
gamma = (unit([0, 0, 1]), m_G, m_G, 0.0)
l_valleys = [(unit(a), m_l, m_t, delta) for a in
             ([1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1])]
x_valley = (unit([0, 0, 1]), x_l, x_t, delta_x)
z_axis = unit([0, 0, 1])


def bulk_energy(k, valley):
    axis, heavy, light, _ = valley
    along = np.dot(k, axis)**2
    return KIN * (along / heavy + (np.dot(k, k) - along) / light)


def film_energy(valley, normal, d, k_par=None, points=400):
    """Lowest hard-wall level by finite differences of the bulk dispersion."""
    k_par = np.zeros(3) if k_par is None else k_par
    step = d / (points + 1)
    quad = bulk_energy(normal, valley)
    rest = bulk_energy(k_par, valley)
    linear = bulk_energy(normal + k_par, valley) - quad - rest
    band = np.zeros((2, points), dtype=complex)
    band[0] = 2 * quad / step**2 + rest
    band[1, :-1] = -quad / step**2 + 1j * linear / (2 * step)
    level = eig_banded(band, lower=True, eigvals_only=True,
                       select='i', select_range=(0, 0))[0]
    return valley[3] + level


def numerical_crossing(valleys, normal):
    def difference(d):
        lowest = min(film_energy(v, normal, d) for v in valleys)
        return film_energy(gamma, normal, d) - lowest
    return brentq(difference, 1.0, 10.0, xtol=1e-8)


def crossing_formula(inverse_mass, offset):
    return np.sqrt(BOX * (1 / m_G - inverse_mass) / offset)


# Main result, with every one of the four L valleys tested separately.
m_z = 1 / (1 / (3 * m_l) + 2 / (3 * m_t))
d_c = crossing_formula(1 / m_z, delta)
e_c = delta * m_z / (m_z - m_G)
d_numeric = numerical_crossing(l_valleys[:1], z_axis)
for valley in l_valleys:
    assert abs(film_energy(valley, z_axis, d_c) - e_c) < 2e-5
assert abs(film_energy(gamma, z_axis, d_c) - e_c) < 2e-5
assert abs(d_numeric - d_c) < 1e-4
assert abs(d_c - 2.8) < 0.05

# Order of the subbands on both sides, from diagonalization.
samples = []
for d in (2.0, 2.5, 3.0, 4.0, 6.0):
    e_gamma = film_energy(gamma, z_axis, d)
    e_l = film_energy(l_valleys[0], z_axis, d)
    assert (e_gamma > e_l) == (d < d_c)
    samples.append((d, e_gamma, e_l))

# In-plane dispersion of the tilted valley, including the linear term.
m_long = (2 * m_l + m_t) / 3
k_test = 0.5
e_edge = film_energy(l_valleys[0], z_axis, d_c)
shifts = []
for direction, mass in (([1, 1, 0], m_long), ([1, -1, 0], m_t)):
    k_vec = k_test * unit(direction)
    shift = film_energy(l_valleys[0], z_axis, d_c, k_vec) - e_edge
    assert abs(shift - KIN * k_test**2 / mass) < 2e-5
    shifts.append(shift)

# Wrong choice: zz element of the mass tensor instead of its inverse.
mass_tensor = (m_t * np.eye(3)
               + (m_l - m_t) * np.outer(l_valleys[0][0], l_valleys[0][0]))
m_wrong = mass_tensor[2, 2]
d_wrong = crossing_formula(1 / m_wrong, delta)
assert abs(d_wrong - d_numeric) > 0.5

# Other orientations; the heaviest L confinement mass gives the first crossing.
orientations = []
for label, direction, cos2 in (("110", [1, 1, 0], 2 / 3),
                               ("111", [1, 1, 1], 1.0)):
    inverse = cos2 / m_l + (1 - cos2) / m_t
    d_formula = crossing_formula(inverse, delta)
    d_found = numerical_crossing(l_valleys, unit(direction))
    assert abs(d_formula - d_found) < 1e-4
    assert d_formula > d_c
    orientations.append((label, 1 / inverse, d_formula))

# X valley along the film normal.
d_x = crossing_formula(1 / x_l, delta_x)
e_x = film_energy(x_valley, z_axis, d_c)
assert abs(numerical_crossing([x_valley], z_axis) - d_x) < 1e-4
assert e_x < e_c and d_x > d_c

# Nonparabolic Gamma from a two-band matrix whose gap is 1/alpha.
ratio = m_z / m_G
alpha_max = (ratio - 1)**2 / (4 * ratio * delta)
thickness = np.geomspace(0.3, 20.0, 6000)


def nonparabolic_gamma(d, a):
    d = np.atleast_1d(d)
    gap = 1 / a
    matrix = np.zeros((len(d), 2, 2))
    coupling = np.sqrt(gap * KIN / m_G) * np.pi / d
    matrix[:, 0, 1] = matrix[:, 1, 0] = coupling
    matrix[:, 1, 1] = -gap
    return np.linalg.eigvalsh(matrix)[:, 1]


def l_minus_gamma(a):
    return delta + BOX / (m_z * thickness**2) - nonparabolic_gamma(thickness, a)


assert l_minus_gamma(0.98 * alpha_max).min() < 0
assert l_minus_gamma(1.02 * alpha_max).min() > 0
separation = l_minus_gamma(alpha)
closest = np.argmin(separation)
assert separation[closest] > 0
e_np = nonparabolic_gamma(d_c, alpha)[0]

print(f"Gamma mass: {m_G:.3f} m0")
print(f"L longitudinal mass: {m_l:.3f} m0")
print(f"L transverse mass: {m_t:.3f} m0")
print(f"bulk L-Gamma offset: {delta:.3f} eV")
print(f"pi^2 hbar^2/(2 m0): {BOX:.5f} eV nm^2")
print(f"Gamma inverse mass: {1 / m_G:.4f} 1/m0")
print(f"L inverse confinement mass (001): {1 / m_z:.4f} 1/m0")
print(f"difference of inverse masses: {1 / m_G - 1 / m_z:.4f} 1/m0")
print(f"L confinement mass (001): {m_z:.5f} m0")
print(f"crossing thickness, formula: {d_c:.4f} nm")
print(f"crossing thickness, formula: {d_c * 1e-9:.4e} m")
print(f"crossing thickness, diagonalization: {d_numeric:.4f} nm")
print(f"crossing energy above bulk Gamma: {e_c:.4f} eV")
print(f"crossing energy above bulk Gamma: {e_c * const.e:.4e} J")
print(f"L confinement energy at crossing: {e_c - delta:.4f} eV")
for d, e_gamma, e_l in samples:
    print(f"d = {d:.1f} nm: Gamma {e_gamma:.4f} eV, L {e_l:.4f} eV")
print(f"L in-plane mass along [110]: {m_long:.4f} m0")
print(f"L in-plane mass along [1-10]: {m_t:.4f} m0")
print(f"in-plane test wavevector: {k_test:.2f} 1/nm")
print(f"L energy shift along [110]: {shifts[0]:.4f} eV")
print(f"L energy shift along [1-10]: {shifts[1]:.4f} eV")
print(f"wrong L mass (mass-tensor zz): {m_wrong:.4f} m0")
print(f"thickness from wrong mass: {d_wrong:.4f} nm")
for label, mass, d in orientations:
    print(f"({label}) film: heaviest L mass {mass:.4f} m0, "
          f"crossing {d:.4f} nm")
print(f"X longitudinal mass: {x_l:.2f} m0")
print(f"bulk X-Gamma offset: {delta_x:.2f} eV")
print(f"X subband edge at Gamma-L crossing: {e_x:.4f} eV")
print(f"Gamma-X crossing thickness: {d_x:.4f} nm")
print(f"mass ratio m_zL/m_G: {ratio:.4f}")
print(f"largest alpha with a crossing (normal along z, parabolic L): {alpha_max:.4f} 1/eV")
print(f"typical Gamma alpha: {alpha:.2f} 1/eV")
print(f"nonparabolic Gamma edge at parabolic d_c: {e_np:.4f} eV")
print(f"smallest L-Gamma separation: {separation[closest]:.4f} eV")
print(f"thickness of smallest separation: {thickness[closest]:.2f} nm")
print("PASS")
```

It prints:

```
Gamma mass: 0.067 m0
L longitudinal mass: 1.900 m0
L transverse mass: 0.075 m0
bulk L-Gamma offset: 0.290 eV
pi^2 hbar^2/(2 m0): 0.37603 eV nm^2
Gamma inverse mass: 14.9254 1/m0
L inverse confinement mass (001): 9.0643 1/m0
difference of inverse masses: 5.8610 1/m0
L confinement mass (001): 0.11032 m0
crossing thickness, formula: 2.7568 nm
crossing thickness, formula: 2.7568e-09 m
crossing thickness, diagonalization: 2.7568 nm
crossing energy above bulk Gamma: 0.7385 eV
crossing energy above bulk Gamma: 1.1832e-19 J
L confinement energy at crossing: 0.4485 eV
d = 2.0 nm: Gamma 1.4031 eV, L 1.1421 eV
d = 2.5 nm: Gamma 0.8980 eV, L 0.8354 eV
d = 3.0 nm: Gamma 0.6236 eV, L 0.6687 eV
d = 4.0 nm: Gamma 0.3508 eV, L 0.5030 eV
d = 6.0 nm: Gamma 0.1559 eV, L 0.3847 eV
L in-plane mass along [110]: 1.2917 m0
L in-plane mass along [1-10]: 0.0750 m0
in-plane test wavevector: 0.50 1/nm
L energy shift along [110]: 0.0074 eV
L energy shift along [1-10]: 0.1270 eV
wrong L mass (mass-tensor zz): 0.6833 m0
thickness from wrong mass: 4.1780 nm
(110) film: heaviest L mass 0.2085 m0, crossing 3.6243 nm
(111) film: heaviest L mass 1.9000 m0, crossing 4.3210 nm
X longitudinal mass: 1.30 m0
bulk X-Gamma offset: 0.48 eV
X subband edge at Gamma-L crossing: 0.5181 eV
Gamma-X crossing thickness: 3.3301 nm
mass ratio m_zL/m_G: 1.6466
largest alpha with a crossing (normal along z, parabolic L): 0.2189 1/eV
typical Gamma alpha: 0.61 1/eV
nonparabolic Gamma edge at parabolic d_c: 0.5524 eV
smallest L-Gamma separation: 0.1859 eV
thickness of smallest separation: 2.83 nm
PASS
```
